# When Autocatalytic Initial Oxidation of Silicon Gives a Sigmoidal Uptake Curve: verification in Python

```python
"""
Autocatalytic first-layer oxidation of silicon.
Result under test: for d(theta)/dt = (k0 + k1*theta)*(1 - theta), theta(0) = 0,
the uptake curve has an inflection at t > 0 if and only if k1 > k0. It lies at
    theta* = (k1 - k0)/(2 k1),   t* = ln(k1/k0)/(k0 + k1).
theta : oxidized fraction of the first layer
k0    : rate constant of the uncatalysed reaction (1/s)
k1    : rate constant of the reaction catalysed by existing oxide (1/s)
kd    : first-order loss by SiO desorption (1/s)
k2    : second-layer uptake per unit theta, in first-layer units (1/s)
Inflections are found from second differences of integrated curves.
"""
import numpy as np
from scipy import constants as const


def integrate(rate, total, start=0.0, k2=0.0, step=None, span=8.0):
    """Fixed-step Runge-Kutta; returns time, coverage and total uptake.
    rate(t, theta) is the coverage rate; total sets the time scale 1/total."""
    h = 0.002 / total if step is None else step
    count = int(round(span / total / h))
    times = h * np.arange(count + 1)
    states = np.empty((count + 1, 2))
    states[0] = start, start

    def slope(t, state):
        r = rate(t, state[0])
        return np.array([r, r + k2 * state[0]])

    for i in range(count):
        t, y = times[i], states[i]
        a = slope(t, y)
        b = slope(t + h / 2, y + h / 2 * a)
        c = slope(t + h / 2, y + h / 2 * b)
        d = slope(t + h, y + h * c)
        states[i + 1] = y + h / 6 * (a + 2 * b + 2 * c + d)
    return times, states[:, 0], states[:, 1]


def inflections(curve):
    """List of (time, coverage) where the curvature of the uptake changes sign."""
    times, theta, uptake = curve
    bend = uptake[2:] - 2 * uptake[1:-1] + uptake[:-2]
    found = []
    for i in np.where(bend[:-1] * bend[1:] < 0)[0]:
        w = bend[i] / (bend[i] - bend[i + 1])
        found.append((times[i + 1] + w * (times[i + 2] - times[i + 1]),
                      theta[i + 1] + w * (theta[i + 2] - theta[i + 1])))
    return found


def autocatalytic(k0, k1, kd=0.0):
    return lambda t, x: (k0 + k1 * x) * (1 - x) - kd * x


def closed_form(t, k0, k1):
    decay = np.exp(-(k0 + k1) * t)
    return k0 * (1 - decay) / (k0 + k1 * decay)


# ---- criterion and closed form on both sides of k1 = k0
for ratio in (-0.5, 0.0, 0.5, 1.0, 1.2, 3.0, 10.0):
    curve = integrate(autocatalytic(1.0, ratio), 1.0 + ratio)
    assert np.max(np.abs(curve[1] - closed_form(curve[0], 1.0, ratio))) < 1e-9
    found = inflections(curve)
    if ratio <= 1.0:
        assert len(found) == 0
    else:
        assert len(found) == 1
        assert abs(found[0][0] - np.log(ratio) / (1 + ratio)) < 1e-4
        assert abs(found[0][1] - (ratio - 1) / (2 * ratio)) < 1e-4

# ---- example: inputs
pressure_torr = 1e-7
gas_temperature = 300.0
surface_temperature = 873.0
s0, s1, s2 = 0.01, 0.10, 0.001        # reaction probabilities, model values
lattice_nm = 0.543
desorption_energy, desorption_prefactor = 3.4, 1e15   # eV, 1/s, rough
inlet_time = 5.0                      # s, rise time of the gas pressure

# ---- example: flux and rate constants
pressure = pressure_torr * const.atm / 760
mass = 31.998 * const.atomic_mass
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * gas_temperature) * 1e-4
site_density = 2 / (lattice_nm * 1e-7) ** 2
k0, k1, k2 = (s * flux / site_density for s in (s0, s1, s2))
K = k0 + k1
oxide_density = 2.2 / 60.08 * const.N_A          # SiO2 units per cm3
thickness_nm = site_density / oxide_density * 1e7  # 2 O per Si atom: one SiO2 each

theta_star = (k1 - k0) / (2 * k1)
t_star = np.log(k1 / k0) / K
peak_rate = K ** 2 / (4 * k1)
curve = integrate(autocatalytic(k0, k1), K)
(t_num, theta_num), = inflections(curve)
numerical_rate = np.gradient(curve[1], curve[0])
assert abs(t_num / t_star - 1) < 1e-4 and abs(theta_num - theta_star) < 1e-4
assert abs(numerical_rate.max() / peak_rate - 1) < 1e-4
logistic = theta_star + K / (2 * k1) * np.tanh(K * (curve[0] - t_star) / 2)
assert np.max(np.abs(logistic - curve[1])) < 1e-9

# ---- a pre-oxidized surface shows the inflection only below theta*
assert len(inflections(integrate(autocatalytic(k0, k1), K, start=0.3))) == 1
assert len(inflections(integrate(autocatalytic(k0, k1), K, start=0.5))) == 0

# ---- SiO desorption
kB_eV = const.k / const.e


def desorption(temperature):
    return desorption_prefactor * np.exp(-desorption_energy / (kB_eV * temperature))


kd = desorption(surface_temperature)
theta_loss = (k1 - k0 - kd) / (2 * k1)
loss_curve = integrate(autocatalytic(k0, k1, kd), K, span=14.0)
(_, theta_loss_num), = inflections(loss_curve)
assert abs(theta_loss_num - theta_loss) < 1e-4
theta_final = max(np.roots([-k1, k1 - k0 - kd, k0]).real)
assert abs(loss_curve[1][-1] - theta_final) < 1e-4
T_lost = desorption_energy / (kB_eV * np.log(desorption_prefactor / (k1 - k0)))
for shift, expected in ((-5.0, 1), (5.0, 0)):
    hot = integrate(autocatalytic(k0, k1, desorption(T_lost + shift)), K)
    assert len(inflections(hot)) == expected

# ---- second-layer growth seen in the total uptake
theta_second = (k1 - k0 + k2) / (2 * k1)
(_, theta_second_num), = inflections(integrate(autocatalytic(k0, k1), K, k2=k2))
assert abs(theta_second_num - theta_second) < 1e-4
(_, false_second), = inflections(integrate(autocatalytic(1.0, 0.9), 1.9, k2=0.2))
assert abs(false_second - (0.9 - 1.0 + 0.2) / 1.8) < 1e-4


# ---- gradual gas inlet: both rates follow the rising pressure
def ramped(a, b):
    return lambda t, x: (1 - np.exp(-t / inlet_time)) * (a + b * x) * (1 - x)


ramp_curve = integrate(ramped(k0, k1), K)
dose_time = ramp_curve[0] - inlet_time * (1 - np.exp(-ramp_curve[0] / inlet_time))
assert np.max(np.abs(ramp_curve[1] - closed_form(dose_time, k0, k1))) < 1e-6
(t_ramp, theta_ramp), = inflections(ramp_curve)
weak = 0.5 * k0
false_curve = integrate(ramped(k0, weak), k0 + weak, step=0.5, span=4.0)
(t_false, theta_false), = inflections(false_curve)
assert len(inflections(integrate(autocatalytic(k0, weak), k0 + weak))) == 0


# ---- lattice simulation: four partners per site, random or nearest neighbours
def lattice_peak(nearest, seed, size=400):
    """Coverage, rate and time at the peak of the mean reaction rate."""
    rng = np.random.default_rng(seed)
    oxidized = np.zeros((size, size), dtype=bool)
    dt = 0.01 / K
    coverages, rates = [], []
    while oxidized.mean() < 0.9:
        if nearest:
            shifts = [(0, 1), (0, -1), (1, 0), (-1, 0)]
        else:
            shifts = rng.integers(1, size, size=(4, 2))
        partners = np.zeros((size, size))
        for dx, dy in shifts:
            partners += np.roll(oxidized, (int(dx), int(dy)), axis=(0, 1))
        site_rate = k0 + k1 * partners / 4
        coverages.append(oxidized.mean())
        rates.append(np.mean(site_rate * ~oxidized))
        oxidized |= rng.random((size, size)) < -np.expm1(-site_rate * dt)
    coverages, rates = np.array(coverages), np.array(rates)
    window = (coverages > 0.2) & (coverages < 0.75)
    fit = np.polyfit(coverages[window], rates[window], 3)
    grid = np.linspace(0.2, 0.75, 2001)
    values = np.polyval(fit, grid)
    best = grid[np.argmax(values)]
    return best, values.max(), np.interp(best, coverages, dt * np.arange(len(rates)))


mixed = lattice_peak(False, 1)
local = lattice_peak(True, 2)
# tolerances cover the sampling noise of 160000 sites and the finite time step
assert abs(mixed[0] - theta_star) < 0.02
assert abs(mixed[1] / peak_rate - 1) < 0.02
assert abs(mixed[2] / t_star - 1) < 0.03
assert local[1] < 0.98 * mixed[1] and local[2] > mixed[2]

# ---- output
print(f"O2 pressure: {pressure_torr:.1e} Torr; gas temperature: {gas_temperature:.0f} K")
print(f"surface temperature: {surface_temperature:.0f} K")
print(f"reaction probabilities s0, s1, s2: {s0}, {s1}, {s2}")
print(f"Si lattice constant: {lattice_nm} nm")
print(f"O2 flux: {flux:.3e} 1/(cm2 s)")
print(f"surface Si density: {site_density:.3e} 1/cm2")
print(f"full first layer, equivalent SiO2 thickness: {thickness_nm:.2f} nm")
print(f"k0: {k0:.3e} 1/s; k1: {k1:.3e} 1/s; K: {K:.3e} 1/s")
print(f"inflection coverage, formula: {theta_star:.4f}; integrated: {theta_num:.4f}")
print(f"inflection time, formula: {t_star:.1f} s; integrated: {t_num:.1f} s")
print(f"dose at inflection: {pressure_torr * t_star:.2e} Torr s")
print(f"peak coverage rate: {peak_rate:.3e} 1/s; peak/initial: {peak_rate / k0:.3f}")
print(f"peak reaction probability per O2: {(s0 + s1)**2 / (4 * s1):.5f}")
for r in (1.2, 2.0):
    print(f"peak/initial rate for k1/k0 = {r}: {(1 + r)**2 / (4 * r):.4f}")
print("time (s), coverage, coverage without catalysis (k1 = 0):")
for t in (100.0, 200.0, 400.0, 600.0, 800.0, 1000.0):
    print(f"  {t:.0f}  {closed_form(t, k0, k1):.3f}  {closed_form(t, k0, 0.0):.3f}")
print(f"desorption energy: {desorption_energy} eV; prefactor: {desorption_prefactor:.0e} 1/s")
print(f"SiO desorption constant kd: {kd:.2e} 1/s")
print(f"inflection coverage with desorption: {theta_loss:.4f}")
print(f"final coverage with desorption: {theta_final:.4f}")
print(f"temperature where desorption removes the sigmoid: {T_lost:.0f} K")
print(f"second-layer constant k2: {k2:.2e} 1/s")
print(f"inflection coverage of total uptake with second layer: {theta_second:.4f}")
print(f"gas inlet time: {inlet_time:.0f} s; delay of inflection: {t_ramp - t_num:.1f} s")
print(f"inflection coverage with gas inlet: {theta_ramp:.4f}")
print(f"false inflection for k1/k0 = 0.5: at {t_false:.0f} s, coverage {theta_false:.3f}")
print("lattice simulation, peak coverage, peak rate (1/s), peak time (s):")
print(f"  random partners:    {mixed[0]:.2f}  {mixed[1]:.2e}  {mixed[2]:.0f}")
print(f"  nearest neighbours: {local[0]:.2f}  {local[1]:.2e}  {local[2]:.0f}")
print("all assertions hold")
```

Printed output:

```
O2 pressure: 1.0e-07 Torr; gas temperature: 300 K
surface temperature: 873 K
reaction probabilities s0, s1, s2: 0.01, 0.1, 0.001
Si lattice constant: 0.543 nm
O2 flux: 3.585e+13 1/(cm2 s)
surface Si density: 6.783e+14 1/cm2
full first layer, equivalent SiO2 thickness: 0.31 nm
k0: 5.286e-04 1/s; k1: 5.286e-03 1/s; K: 5.814e-03 1/s
inflection coverage, formula: 0.4500; integrated: 0.4500
inflection time, formula: 396.0 s; integrated: 396.0 s
dose at inflection: 3.96e-05 Torr s
peak coverage rate: 1.599e-03 1/s; peak/initial: 3.025
peak reaction probability per O2: 0.03025
peak/initial rate for k1/k0 = 1.2: 1.0083
peak/initial rate for k1/k0 = 2.0: 1.1250
time (s), coverage, coverage without catalysis (k1 = 0):
  100  0.067  0.051
  200  0.167  0.100
  400  0.456  0.191
  600  0.743  0.272
  800  0.904  0.345
  1000  0.968  0.411
desorption energy: 3.4 eV; prefactor: 1e+15 1/s
SiO desorption constant kd: 2.36e-05 1/s
inflection coverage with desorption: 0.4478
final coverage with desorption: 0.9960
temperature where desorption removes the sigmoid: 989 K
second-layer constant k2: 5.29e-05 1/s
inflection coverage of total uptake with second layer: 0.4550
gas inlet time: 5 s; delay of inflection: 5.0 s
inflection coverage with gas inlet: 0.4500
false inflection for k1/k0 = 0.5: at 33 s, coverage 0.015
lattice simulation, peak coverage, peak rate (1/s), peak time (s):
  random partners:    0.45  1.60e-03  397
  nearest neighbours: 0.41  1.26e-03  420
all assertions hold
```
